# Why dislocation traps fill logarithmically with pulse duration: verification in Python

```python
# Result under test: electrons captured by a dislocation raise a repulsive
# barrier. If barrier = alpha*lam - offset, the captured line density is
#     lam(t) = (1/b) * ln(1 + t/tau),   b = alpha/kT.
# lam: captured electrons per nm of line; sites: trap sites per nm;
# k: capture rate of one empty site without barrier (1/s);
# e0: emission rate of one filled site (1/s); t: pulse length (s).
# Lengths in nm, energies in eV. Parameters: rough, dislocated n-type silicon.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.optimize import brentq
from scipy.special import exp1

GAMMA = np.euler_gamma
eps_r = 11.7
donors_cm3 = 1e15
donors = donors_cm3 * 1e-21            # per nm^3
sites = 1.0                            # per nm
depth = 0.50                           # trap depth, eV
sigma_cm2 = 1e-15
mass_v, mass_dos = 0.26, 1.08          # thermal-speed and density-of-states mass
mobility = 1500.0                      # cm2/Vs
gap = 1.1                              # eV
disl_cm2 = 1e7
T = 250.0
lam_ref = 0.16                         # where the barrier is linearized, per nm
pulses = np.array([1e-7, 1e-6, 1e-5, 1e-4])
e2 = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9   # e^2/(4 pi eps), eV nm


def thermal(temp):
    kT = sc.k * temp / sc.e
    speed = 100 * np.sqrt(8 * sc.k * temp / (np.pi * mass_v * sc.m_e))
    n_c = 2e-6 * (mass_dos * sc.m_e * sc.k * temp
                  / (2 * np.pi * sc.hbar**2))**1.5
    k = sigma_cm2 * speed * donors_cm3
    e0 = sigma_cm2 * speed * n_c * np.exp(-depth / kT)
    return kT, speed, n_c, k, e0


def radius(lam):
    return np.sqrt(lam / (np.pi * donors))


def cutoff(lam):
    return np.exp(-GAMMA) / (2 * lam)


def barrier(lam):
    lam = np.maximum(lam, 1e-12)
    return np.maximum(
        2 * e2 * lam * (np.log(radius(lam) / cutoff(lam)) - 0.5), 0.0)


def slope(lam):
    return 2 * e2 * (np.log(radius(lam) / cutoff(lam)) + 1)


def fill(rate, times):
    sol = solve_ivp(lambda t, y: [rate(y[0])], (0, times[-1]), [0.0],
                    t_eval=times, method="LSODA", rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0]


kT, speed, n_c, k, e0 = thermal(T)
l_b = e2 / kT                          # distance at which repulsion equals kT

# --- barrier from discrete charges and a uniform donor cylinder
def barrier_sum(lam, count=40000):
    z = (np.arange(1, count + 1) - 0.5) / lam
    half, rad = count / lam, radius(lam)
    row = 2 * np.sum(1 / z)
    cyl = quad(lambda s: s * np.arcsinh(half / s), 0, rad)[0]
    return e2 * (row - 4 * lam / rad**2 * cyl)


for lam in (0.05, lam_ref, 0.25):
    assert abs(barrier_sum(lam) / barrier(lam) - 1) < 1e-4
h = 1e-3
slope_sum = (barrier_sum(lam_ref + h) - barrier_sum(lam_ref - h)) / (2 * h)
alpha = slope(lam_ref)
assert abs(slope_sum / alpha - 1) < 1e-3
offset = 3 * e2 * lam_ref
assert abs(slope_sum * lam_ref - barrier_sum(lam_ref) - offset) < 1e-3

# --- logarithmic law against integration of the capture equation
b = alpha / kT
k_lin = k * np.exp(offset / kT)
rate0 = k_lin * (sites - lam_ref)
tau = 1 / (b * rate0)
log_law = np.log1p(pulses / tau) / b
linear_num = fill(lambda y: rate0 * np.exp(-b * y), pulses)
assert np.max(abs(linear_num / log_law - 1)) < 1e-5

# --- finite number of sites, linear barrier
finite = fill(lambda y: k_lin * (sites - y) * np.exp(-b * y), pulses)
t_formula = np.exp(b * sites) * (exp1(b * (sites - finite))
                                 - exp1(b * sites)) / k_lin
assert np.max(abs(t_formula / pulses - 1)) < 1e-4

# --- full equation: curved barrier, finite sites, with and without emission
def capture(y):
    return k * (sites - y) * np.exp(-barrier(y) / kT)


full = fill(lambda y: capture(y) - e0 * y, pulses)
no_emission = fill(capture, pulses)
gains = np.diff(full)
gain_law = np.log(10) / b
assert np.max(abs(log_law / full - 1)) < 0.05
assert abs(gains.mean() / gain_law - 1) < 0.10

# --- end of the logarithmic window
def window_end(temp):
    kt, _, _, kk, ee = thermal(temp)
    balance = lambda y: (np.log(kk * (sites - y) / (ee * y))
                         - barrier(y) / kt)
    lam_eq = brentq(balance, 1e-3, 0.95 * sites)
    return lam_eq, kt / (slope(lam_eq) * ee * lam_eq)


lam_eq, t_end = window_end(T)
t_reach = quad(lambda y: 1 / capture(y), 0, lam_eq, limit=300)[0]
assert abs(t_end / t_reach - 1) < 0.06
late = fill(lambda y: capture(y) - e0 * y, np.array([0.5, 1.0]))
assert abs(late[-1] / lam_eq - 1) < 1e-4

# --- one-by-one random capture on discrete sites (no regular spacing assumed)
rng = np.random.default_rng(7)
ring = 4000
dist = np.minimum(np.arange(ring), ring - np.arange(ring)) / sites
dist[0] = 1.0
sphere = (3 / (4 * np.pi * donors))**(1 / 3)
runs = []
for _ in range(4):
    occ, t, stamps = np.zeros(ring), 0.0, []
    while True:
        lam = len(stamps) * sites / ring
        screen = 0.5 * np.exp(GAMMA - 0.5) * max(radius(lam), sphere)
        pair = l_b * np.exp(-dist / screen) / dist
        pair[0] = 0.0
        u = np.fft.irfft(np.fft.rfft(occ) * np.fft.rfft(pair), ring)
        cumulative = np.cumsum(k * np.exp(-u) * (1 - occ))
        t += rng.exponential() / cumulative[-1]
        if t > pulses[-1]:
            break
        pick = np.searchsorted(cumulative, rng.random() * cumulative[-1])
        occ[pick] = 1.0
        stamps.append(t)
    runs.append(np.searchsorted(stamps, pulses) * sites / ring)
random_fill = np.mean(runs, axis=0)
gain_random = (random_fill[-1] - random_fill[0]) / 3
gain_mean = (no_emission[-1] - no_emission[0]) / 3
assert abs(gain_random / gain_mean - 1) < 0.20

# --- controls: what the linear barrier is responsible for
t99 = np.log(100) / k
point = fill(lambda y: k * (sites - y), np.array([0.5 * t99, t99]))
assert abs(point[-1] / sites - 0.99) < 1e-5
quadratic = np.diff(fill(
    lambda y: rate0 * np.exp(-b * y**2 / lam_ref), pulses))
ratio_quad = quadratic[-1] / quadratic[0]
linear_gain = np.diff(linear_num)
ratio_lin = linear_gain[-1] / linear_gain[0]
assert ratio_quad < 0.9 and abs(ratio_lin - 1) < 0.01
rates = np.logspace(2, 10, 4001)
spread = np.diff([np.mean(1 - np.exp(-rates * t)) for t in pulses])
ratio_spread = spread[-1] / spread[0]
assert abs(ratio_spread - 1) < 0.02

# --- screening by mobile electrons: Poisson-Boltzmann instead of sharp cylinder
debye = 1 / np.sqrt(4 * np.pi * l_b * donors)

def barrier_pb(lam):
    x = np.linspace(np.log(cutoff(lam)), np.log(8 * debye), 400)
    r, rad = np.exp(x), radius(lam)
    inside = r < rad
    u = np.where(inside, 2 * l_b * lam * (np.log(rad / r) - 0.5
                                          + r**2 / (2 * rad**2)), 0)
    du = np.where(inside, 2 * l_b * lam * (r**2 / rad**2 - 1), 0)
    sol = solve_bvp(
        lambda s, y: np.vstack([y[1], np.exp(2 * s) / debye**2
                                * (1 - np.exp(-y[0]))]),
        lambda ya, yb: np.array([ya[1] + 2 * l_b * lam, yb[0]]),
        x, np.vstack([u, du]), tol=1e-6, max_nodes=20000)
    assert sol.success
    return sol.y[0, 0]


lo, hi = full[0], full[-1]
pb_lo, pb_hi = barrier_pb(lo), barrier_pb(hi)
excess_lo = pb_lo - barrier(lo) / kT
excess_hi = pb_hi - barrier(hi) / kT
slope_ratio = (pb_hi - pb_lo) * kT / (barrier(hi) - barrier(lo))
assert 0 < excess_lo < 1.5 and 0 < excess_hi < 1.5
assert abs(slope_ratio - 1) < 0.08

# --- semiclassical tunnelling through the barrier top, radial path
def tunnel_factor(lam, mass):
    z = (np.arange(1, 401) - 0.5) / lam
    rho = np.linspace(0, 60, 1201)
    drop = 2 * e2 * np.sum(1 / z - 1 / np.sqrt(z**2 + rho[:, None]**2), axis=1)
    below = np.linspace(0, min(drop[-1], barrier(lam)), 300)
    wave = np.sqrt(2 * mass * sc.m_e * sc.e) / sc.hbar * 1e-9
    action = np.array([np.trapezoid(np.sqrt(np.maximum(d - drop, 0)), rho)
                       if hasattr(np, "trapezoid") else
                       np.trapz(np.sqrt(np.maximum(d - drop, 0)), rho)
                       for d in below]) * wave
    weight = np.exp(below / kT - 2 * action)
    return 1 + np.sum((weight[1:] + weight[:-1]) / 2 * np.diff(below)) / kT


light = [tunnel_factor(x, 0.19) for x in (lo, hi)]
heavy = [tunnel_factor(x, 0.92) for x in (lo, hi)]
shift = [np.log(f) * kT / slope(x) for f, x in zip(light, (lo, hi))]

# --- supply of electrons through the barrier region, diffusion estimate
# (the mean free path, about 40 nm, far exceeds the cutoff radius, so diffusion
# overstates the supply and the ratio below comes out too small)
rad, core = radius(lam_ref), cutoff(lam_ref)
profile = lambda r: 2 * l_b * lam_ref * (np.log(rad / r) - 0.5
                                         + r**2 / (2 * rad**2))
resist = quad(lambda s: np.exp(profile(np.exp(s)) - profile(core)),
              np.log(core), np.log(rad))[0]
supply = (sigma_cm2 * speed * (sites - lam_ref) * 1e7 * resist
          / (2 * np.pi * mobility * kT))
assert supply < 0.05
field = 2 * e2 * lam_ref / core * 10
assert barrier(hi) < gap
lam_eq300, t_end300 = window_end(300.0)
gain300 = np.log(10) * thermal(300.0)[0] / alpha

print(f"Temperature {T:.0f} K, kT = {kT:.5f} eV; permittivity {eps_r}")
print(f"Donors {donors_cm3:.1e} cm^-3; trap sites {sites:.1f} per nm")
print(f"Trap depth {depth:.2f} eV; cross-section {sigma_cm2:.1e} cm2")
print(f"Speed mass {mass_v}, density-of-states mass {mass_dos} (electron masses)")
print(f"Mean thermal speed {speed:.3e} cm/s")
print(f"Capture rate per empty site, no barrier: {k:.3e} 1/s")
print(f"Emission rate per filled site: {e0:.2f} 1/s")
print(f"Coulomb strength e^2/(4 pi eps): {e2:.4f} eV nm")
print(f"Reference captured density: {lam_ref:.3f} per nm")
print(f"Charge spacing there: {1/lam_ref:.2f} nm; cutoff {core:.3f} nm")
print(f"Donor cylinder radius there: {rad:.1f} nm")
print(f"Barrier there: formula {barrier(lam_ref):.5f} eV")
print(f"Barrier there: charge sum {barrier_sum(lam_ref):.5f} eV")
print(f"Barrier slope: formula {alpha:.4f} eV nm = {alpha*10:.3f} eV angstrom")
print(f"Barrier slope: charge sum {slope_sum:.4f} eV nm")
print(f"Tangent offset: {offset:.5f} eV")
print(f"b = slope/kT: {b:.2f} nm; 1/b = {1/b:.5f} per nm")
print(f"Time constant tau: {tau:.3e} s")
print(f"Gain per decade, log law: {gain_law:.5f} per nm"
      f" = {gain_law/10:.6f} per angstrom")
for i, t in enumerate(pulses):
    print(f"Pulse {t:.0e} s, captured per nm: log law {log_law[i]:.4f},"
          f" full {full[i]:.4f}, random {random_fill[i]:.4f}")
    print(f"  finite sites, linear barrier {finite[i]:.4f} per nm;"
          f" full-model barrier {barrier(full[i]):.4f} eV")
print("Full-model gain in each decade (per nm):", np.round(gains, 5))
print(f"Mean gain per decade, full model: {gains.mean():.5f} per nm")
print(f"Mean gain per decade, random capture: {gain_random:.5f} per nm")
print(f"Largest log-law deviation from full model:"
      f" {100*np.max(abs(log_law/full-1)):.2f} percent")
print(f"Loss by emission at longest pulse: {no_emission[-1]-full[-1]:.5f} per nm")
print(f"Equilibrium density, full model: {lam_eq:.4f} per nm; barrier {barrier(lam_eq):.4f} eV")
print(f"End of log window: formula {t_end:.3e} s, integral {t_reach:.3e} s")
print(f"No barrier: 99 percent filled after {t99:.3e} s")
print(f"Last/first decade gain: linear barrier {ratio_lin:.4f}")
print(f"Last/first decade gain: quadratic barrier {ratio_quad:.4f}")
print(f"Last/first decade gain: spread rates, no barrier {ratio_spread:.4f}")
print(f"Debye length: {debye:.1f} nm")
print(f"Poisson-Boltzmann barrier excess, shortest/longest pulse:"
      f" {excess_lo:.3f} / {excess_hi:.3f} kT")
print(f"Poisson-Boltzmann / cylinder barrier slope: {slope_ratio:.4f}")
print(f"Tunnelling rate factor, mass 0.19, shortest/longest pulse:"
      f" {light[0]:.2f} / {light[1]:.2f}")
print(f"Tunnelling rate factor, mass 0.92, shortest/longest pulse:"
      f" {heavy[0]:.2f} / {heavy[1]:.2f}")
print(f"Density shift by tunnelling, mass 0.19: {shift[0]:.4f} /"
      f" {shift[1]:.4f} per nm")
print(f"Capture/diffusion-supply ratio: {supply:.2e}"
      f" (mobility {mobility:.0f} cm2/Vs)")
print(f"Degeneracy measure n/Nc: {donors_cm3/n_c:.2e}")
print(f"Smeared-line field at cutoff radius, reference density: {field:.3f} MV/cm; gap about {gap} eV")
print(f"Dislocations {disl_cm2:.0e} cm^-2: mean spacing"
      f" {1e7/np.sqrt(disl_cm2):.0f} nm")
print(f"Captured/donor density, longest pulse: {hi*1e7*disl_cm2/donors_cm3:.4f}")
print(f"At 300 K: gain per decade (log law, same slope) {gain300:.5f} per nm, window end {t_end300:.3e} s")
print("all tests passed")
```

Running it gives:

```
Temperature 250 K, kT = 0.02154 eV; permittivity 11.7
Donors 1.0e+15 cm^-3; trap sites 1.0 per nm
Trap depth 0.50 eV; cross-section 1.0e-15 cm2
Speed mass 0.26, density-of-states mass 1.08 (electron masses)
Mean thermal speed 1.926e+07 cm/s
Capture rate per empty site, no barrier: 1.926e+07 1/s
Emission rate per filled site: 34.37 1/s
Coulomb strength e^2/(4 pi eps): 0.1231 eV nm
Reference captured density: 0.160 per nm
Charge spacing there: 6.25 nm; cutoff 1.755 nm
Donor cylinder radius there: 225.7 nm
Barrier there: formula 0.17159 eV
Barrier there: charge sum 0.17159 eV
Barrier slope: formula 1.4417 eV nm = 14.417 eV angstrom
Barrier slope: charge sum 1.4417 eV nm
Tangent offset: 0.05908 eV
b = slope/kT: 66.92 nm; 1/b = 0.01494 per nm
Time constant tau: 5.950e-11 s
Gain per decade, log law: 0.03441 per nm = 0.003441 per angstrom
Pulse 1e-07 s, captured per nm: log law 0.1110, full 0.1072, random 0.1069
  finite sites, linear barrier 0.1121 per nm; full-model barrier 0.0991 eV
Pulse 1e-06 s, captured per nm: log law 0.1454, full 0.1448, random 0.1463
  finite sites, linear barrier 0.1459 per nm; full-model barrier 0.1500 eV
Pulse 1e-05 s, captured per nm: log law 0.1798, full 0.1795, random 0.1842
  finite sites, linear barrier 0.1797 per nm; full-model barrier 0.2001 eV
Pulse 1e-04 s, captured per nm: log law 0.2142, full 0.2120, random 0.2203
  finite sites, linear barrier 0.2135 per nm; full-model barrier 0.2493 eV
Full-model gain in each decade (per nm): [0.03768 0.03464 0.03249]
Mean gain per decade, full model: 0.03494 per nm
Mean gain per decade, random capture: 0.03781 per nm
Largest log-law deviation from full model: 3.58 percent
Loss by emission at longest pulse: 0.00035 per nm
Equilibrium density, full model: 0.2497 per nm; barrier 0.3089 eV
End of log window: formula 1.563e-03 s, integral 1.556e-03 s
No barrier: 99 percent filled after 2.391e-07 s
Last/first decade gain: linear barrier 1.0002
Last/first decade gain: quadratic barrier 0.7854
Last/first decade gain: spread rates, no barrier 0.9961
Debye length: 118.0 nm
Poisson-Boltzmann barrier excess, shortest/longest pulse: 0.539 / 0.656 kT
Poisson-Boltzmann / cylinder barrier slope: 1.0167
Tunnelling rate factor, mass 0.19, shortest/longest pulse: 1.59 / 4.54
Tunnelling rate factor, mass 0.92, shortest/longest pulse: 1.24 / 1.97
Density shift by tunnelling, mass 0.19: 0.0077 / 0.0211 per nm
Capture/diffusion-supply ratio: 4.36e-04 (mobility 1500 cm2/Vs)
Degeneracy measure n/Nc: 4.67e-05
Smeared-line field at cutoff radius, reference density: 0.224 MV/cm; gap about 1.1 eV
Dislocations 1e+07 cm^-2: mean spacing 3162 nm
Captured/donor density, longest pulse: 0.0212
At 300 K: gain per decade (log law, same slope) 0.04129 per nm, window end 3.120e-05 s
all tests passed
```
